\section*{Appendix: Error amplification in close compensation}

\subsection*{Premises and conventions}

A uniform semiconductor in thermal equilibrium at temperature $T$ contains $N_d$ donors and $N_a$ acceptors per unit volume. Each donor is neutral or singly positive, each acceptor is neutral or singly negative, and each species has one discrete level, at $E_d$ and $E_a$, independent of the dopant densities. The carriers are non-degenerate, so that
\begin{equation}
n=N_c\,e^{(E_F-E_c)/k_BT},\qquad p=N_v\,e^{(E_v-E_F)/k_BT},
\label{eq:bands}
\end{equation}
where $E_F$ is the Fermi level, $E_c$ and $E_v$ are the band edges, and $N_c$ and $N_v$ are the effective densities of states. Multiplying the two densities removes $E_F$:
\begin{equation}
np=n_i^2,\qquad n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT},\qquad E_g=E_c-E_v .
\label{eq:mass}
\end{equation}
The temperature, and with it $n_i$, is held fixed when a dopant density is varied. The net doping is $D=N_d-N_a$, and the compensation ratio is $K=N_a/N_d$.

Let the neutral donor have $g_d$ states for each state of the ionised donor, and the neutral acceptor $g_a$ for each state of the ionised acceptor. The grand canonical weights give the ratios of neutral to ionised centres as $g_d\,e^{(E_F-E_d)/k_BT}$ and $g_a\,e^{(E_a-E_F)/k_BT}$. Eliminating $E_F$ with \eqref{eq:bands} turns these ratios into $n/n_1$ and $p/p_1$, with
\begin{equation}
n_1=\frac{N_c}{g_d}\,e^{-(E_c-E_d)/k_BT},\qquad
p_1=\frac{N_v}{g_a}\,e^{-(E_a-E_v)/k_BT}.
\label{eq:n1p1}
\end{equation}
The ionised densities are therefore
\begin{equation}
N_d^+=\frac{N_d}{1+n/n_1},\qquad N_a^-=\frac{N_a}{1+p/p_1}.
\label{eq:ion}
\end{equation}

\subsection*{Sensitivity for any degree of ionisation}

Charge neutrality requires
\begin{equation}
F\equiv n-p+N_a^--N_d^+=0 .
\label{eq:neutral}
\end{equation}
By \eqref{eq:mass}, $dp/d\ln n=-p$ at fixed $n_i$. Differentiating \eqref{eq:neutral} at fixed dopant densities then gives
\begin{equation}
Q\equiv\frac{\partial F}{\partial\ln n}
=n+p+\frac{N_d\,n/n_1}{(1+n/n_1)^2}+\frac{N_a\,p/p_1}{(1+p/p_1)^2}.
\label{eq:Q}
\end{equation}
Every term is positive, so $F$ rises monotonically with $\ln n$. It runs from $-\infty$ to $+\infty$, and neutrality has one solution.

At fixed $n$, $\partial F/\partial\ln N_d=-N_d^+$ and $\partial F/\partial\ln N_a=N_a^-$. Implicit differentiation gives the two sensitivities
\begin{equation}
S_d\equiv\frac{\partial\ln n}{\partial\ln N_d}=\frac{N_d^+}{Q},\qquad
S_a\equiv\frac{\partial\ln n}{\partial\ln N_a}=-\frac{N_a^-}{Q}.
\label{eq:S}
\end{equation}
To first order, a relative error $\delta$ in $N_d$ alone becomes a relative error $S_d\,\delta$ in $n$. If both dopant densities carry the same relative error, the factor is $S_d+S_a=(n-p)/Q$ by \eqref{eq:neutral}. Since $Q>n+p$, its magnitude is below 1: a common scale error is not amplified.

\subsection*{Full ionisation}

Full ionisation means $N_d^+=N_d$ and $N_a^-=N_a$, with the last two terms of $Q$ dropped. Neutrality becomes $n-p=D$, and with $np=n_i^2$ the positive root is
\begin{equation}
n=\tfrac12\left(D+\sqrt{D^2+4n_i^2}\right).
\label{eq:nfull}
\end{equation}
The identity $(n+p)^2=(n-p)^2+4np$ gives $Q=n+p=\sqrt{D^2+4n_i^2}$, hence
\begin{equation}
S_d=\frac{N_d}{\sqrt{(N_d-N_a)^2+4n_i^2}} .
\label{eq:Sfull}
\end{equation}
For $N_d>N_a$, factoring $D=N_d(1-K)$ out of the root yields
\begin{equation}
S_d=\frac{1}{1-K}\left(1+\frac{4n_i^2}{D^2}\right)^{-1/2}
\;\longrightarrow\;\frac{1}{1-K}\qquad (D/n_i\to\infty).
\label{eq:ext}
\end{equation}
This is the extrinsic limit, in which the error grows as the compensation becomes closer. At fixed $N_d$ and $n_i$, the denominator of \eqref{eq:Sfull} is smallest at $N_a=N_d$, so the growth ends at
\begin{equation}
S_d^{\max}=\frac{N_d}{2n_i}.
\label{eq:cap}
\end{equation}
When $N_d>2n_i$, the extrinsic expression reaches this cap at $1-K=2n_i/N_d$, that is, at $D=2n_i$. There \eqref{eq:Sfull} equals the cap divided by $\sqrt2$. The length $2n_i$ on the $D$ axis is thus the half-width of the type-conversion region, defined by the fall of $\partial\ln n/\partial N_d=S_d/N_d$ to $1/\sqrt2$ of its peak.

\subsection*{Partial neutralisation of the dopants}

With \eqref{eq:ion}, the density of neutral donors is $N_dn/(n_1+n)$ and that of neutral acceptors is $N_ap/(p_1+p)$. Subtracting them from the totals brings \eqref{eq:neutral} to the form
\begin{equation}
An-Bp=D,\qquad A=1+\frac{N_d}{n_1+n},\qquad B=1+\frac{N_a}{p_1+p}.
\label{eq:AB}
\end{equation}
Now let
\begin{equation}
\varepsilon=\max\left(\frac{n}{n_1},\frac{p}{p_1}\right)<\frac12,\qquad
a=1+\frac{N_d}{n_1},\qquad b=1+\frac{N_a}{p_1}.
\label{eq:ab}
\end{equation}
A small $\varepsilon$ means that a small fraction of the dopants is neutral. It does not make $N_d/n_1$ small: the neutral donors, about $N_dn/n_1$ in density, can still rival the electrons in number.

Write $s=an+bp$ and $w=2n_i\sqrt{ab}$. The identity used before now reads
\begin{equation}
s^2=(an-bp)^2+4ab\,np=(an-bp)^2+w^2 .
\label{eq:s}
\end{equation}
By \eqref{eq:AB}, $an-bp=D+r$ with $r=(a-A)n-(b-B)p$. Here
\begin{equation}
0\le a-A=(a-1)\frac{n/n_1}{1+n/n_1}\le\varepsilon a,
\end{equation}
and likewise $0\le b-B\le\varepsilon b$. The number $r$ is a difference of two non-negative terms, neither larger than $\varepsilon s$, so $|r|\le\varepsilon s$. The triangle inequality for the plane vectors $(D+r,w)$ and $(D,w)$ then gives
\begin{equation}
\left|\,s-\sqrt{D^2+w^2}\,\right|\le|r|\le\varepsilon s .
\label{eq:tri}
\end{equation}

The denominator $Q$ is compared with $s$ in the same way. For $x\ge0$, $0\le1-(1+x)^{-2}\le2x$. Applied to the last two terms of \eqref{eq:Q}, this gives $0\le s-Q\le2\varepsilon s$. Finally, $1-\varepsilon\le N_d^+/N_d\le1$. Inserting the three estimates in \eqref{eq:S} produces
\begin{equation}
(1-\varepsilon)^2\le
S_d\,\frac{\sqrt{D^2+w^2}}{N_d}
\le\frac{1+\varepsilon}{1-2\varepsilon}.
\label{eq:bracket}
\end{equation}
Both bounds tend to 1 as $\varepsilon\to0$, so to leading order
\begin{equation}
S_d\simeq\frac{N_d}{\sqrt{(N_d-N_a)^2+w^2}},\qquad
w=2n_i\sqrt{\left(1+\frac{N_d}{n_1}\right)\left(1+\frac{N_a}{p_1}\right)} .
\label{eq:final}
\end{equation}

To read $w$ as a width on the $D$ axis, $a$ and $b$ must stay nearly constant across the region. At $D=0$ the leading-order balance $an=bp$ gives $n_0=n_i\sqrt{b/a}$ and $p_0=n_i\sqrt{a/b}$. Changing $N_d$ by $w$ changes $a$ by the fraction $w/(an_1)=2n_0/n_1$, and changing $N_a$ by $w$ changes $b$ by the fraction $w/(bp_1)=2p_0/p_1$. Both fractions vanish with $\varepsilon$. Hence $\partial\ln n/\partial N_d$ peaks at $D=0$ with the value $1/w$ and falls to $1/\sqrt2$ of it at $|D|=w$. Since $a$ and $b$ exceed 1, neutral dopants widen the conversion region and lower the peak sensitivity from $N_d/2n_i$ to $N_d/w$.

The point of equal carrier densities, $n=p=n_i$, lies to leading order at $D=(a-b)n_i$. It coincides with the peak when $a=b$. Otherwise $s=(a+b)n_i>w$ there, by the inequality of arithmetic and geometric means, and the slope is below its peak value.

\subsection*{Illustration: germanium with equal dopant densities}

Take germanium at 300 K with $N_d=N_a=$ 10¹⁴ cm$^{-3}$. The compiled band gap is 0.66 eV (Wing, 2021). The effective densities of states are assumed to be $N_c=$ 10¹⁹ cm$^{-3}$ and $N_v=$ 5 × 10¹⁸ cm$^{-3}$. Equation \eqref{eq:mass} then gives $n_i=$ 2.02 × 10¹³ cm$^{-3}$.

For full ionisation the half-width is $2n_i=$ 4.04 × 10¹³ cm$^{-3}$. Here $K=1$, where $1/(1-K)$ diverges, yet the sensitivity \eqref{eq:cap} is $S_d=$ 2.47.

To display the effect of neutral dopants, the model donor level is assumed to lie 0.25 eV below the conduction band and the model acceptor level 0.2 eV above the valence band, with assumed degeneracy ratios $g_d=$ 2 and $g_a=$ 4. Equation \eqref{eq:n1p1} gives $n_1=$ 3.16 × 10¹⁴ cm$^{-3}$ and $p_1=$ 5.46 × 10¹⁴ cm$^{-3}$, so that $a=$ 1.32 and $b=$ 1.18. The half-width grows to $w=$ 5.05 × 10¹³ cm$^{-3}$, and \eqref{eq:final} predicts $S_d\simeq$ 1.98.

Numerical solution of \eqref{eq:neutral} gives $n=$ 1.92 × 10¹³ cm$^{-3}$ and $p=$ 2.12 × 10¹³ cm$^{-3}$, for which $\varepsilon=$ 0.0610. Equation \eqref{eq:S} then yields $S_d=$ 1.90. Its ratio to the leading-order value is 0.961, inside the interval from 0.882 to 1.21 set by \eqref{eq:bracket}.

A relative error of 0.05 in $N_d$ alone therefore changes $n$ by the fraction 0.0952 to first order. Solving the neutrality condition again with the raised donor density gives the fraction 0.0992. In this model the donor error is amplified, but by less than full ionisation would give.